# Magnon-Phonon Exchange and Apparent Conductivity When Phonons Alone Receive Heat: verification in Python

```python
"""
Result under test: a slab of length L carries heat by phonons (conductivity kp)
and magnons (km), which exchange g*(Tp-Tm) per volume. If heat enters and leaves
only through phonons, the conductivity inferred from the phonon drop is
    k_app = kt / (1 + (km/kp)*(2*ell/L)*tanh(L/(2*ell))),
    kt = kp + km,   1/ell**2 = g*(1/kp + 1/km).
The formula is tested against a finite-volume heat network built from the energy
balances alone. SI units inside; nm and other handy units in the printout.
"""
import numpy as np
from scipy import constants as sc, sparse
from scipy.sparse.linalg import spsolve
from scipy.linalg import expm
from scipy.integrate import quad
from scipy.optimize import brentq


def relaxation_length(kp, km, g):
    return 1 / np.sqrt(g * (1 / kp + 1 / km))


def k_formula(kp, km, g, L, magnon_share=0.0):
    ell = relaxation_length(kp, km, g)
    kt = kp + km
    weight = (km / kp) * (1 - magnon_share * kt / km)
    return kt / (1 + weight * 2 * ell / L * np.tanh(L / (2 * ell)))


def assemble(k, g, L, n):
    """Heat network: channel 0 = phonons, others = magnons tied to phonons."""
    k, g = np.asarray(k, float), np.asarray(g, float)
    h = L / n
    main = np.full(n + 1, 2.0)
    main[[0, -1]] = 1.0
    side = -np.ones(n)
    lap = sparse.diags([side, main, side], [-1, 0, 1]) / h
    volume = np.full(n + 1, h)
    volume[[0, -1]] = h / 2
    star = np.diag(np.concatenate(([g.sum()], g)))
    star[0, 1:] = -g
    star[1:, 0] = -g
    return (sparse.kron(lap, sparse.diags(k))
            + sparse.kron(sparse.diags(volume), sparse.csr_matrix(star))).tocsc()


def solve_flux(k, g, L, share, n=2000):
    """Temperatures for unit total flux, split between channels by share."""
    m = len(k)
    matrix = assemble(k, g, L, n)
    ground = np.zeros(m * (n + 1))
    ground[0] = k[0] * n / L      # fixes the zero of temperature, draws no heat
    rhs = np.zeros(m * (n + 1))
    rhs[:m] = share
    rhs[-m:] = -np.asarray(share)
    T = spsolve((matrix + sparse.diags(ground)).tocsc(), rhs).reshape(n + 1, m)
    return np.linspace(-L / 2, L / 2, n + 1), T - T[n // 2, 0]


def k_network(kp, km, g, L, magnon_share=0.0, n=2000):
    T = solve_flux([kp, km], [g], L, [1 - magnon_share, magnon_share], n)[1]
    return L / (T[0, 0] - T[-1, 0])


def k_with_contacts(kp, km, g, L, Gp, Gm, n=2000):
    """Contacts at +0.5 K and -0.5 K, joined to both carriers."""
    matrix = assemble([kp, km], [g], L, n)
    G = np.array([Gp, Gm])
    extra = np.zeros(2 * (n + 1))
    extra[:2] = G
    extra[-2:] = G
    rhs = np.zeros_like(extra)
    rhs[:2] = 0.5 * G
    rhs[-2:] = -0.5 * G
    T = spsolve((matrix + sparse.diags(extra)).tocsc(), rhs).reshape(n + 1, 2)
    entering = G * (0.5 - T[0])
    k = entering.sum() * L / (T[0, 0] - T[-1, 0])
    return k, entering[1] / entering.sum()


# Rough inputs for a spin-ladder cuprate near room temperature, along ladders.
# g is the least certain: reported exchange times differ by orders of magnitude.
kp, km, g = 2.0, 40.0, 1e15
L, drop, temperature = 200e-9, 1.0, 300.0
kt = kp + km
ell = relaxation_length(kp, km, g)
k_app = k_formula(kp, km, g, L)
flux = k_app * drop / L

# Formula against network, including other ways of sharing the heat at the ends
for a, b, c, length, f in [(2, 40, 1e15, 2e-7, 0), (5, 3, 1e14, 4e-7, 0),
                           (1, 1, 1e15, 3e-8, 0), (2, 40, 1e15, 2e-7, 0.3),
                           (5, 3, 1e14, 4e-7, 0.8)]:
    assert np.isclose(k_network(a, b, c, length, f),
                      k_formula(a, b, c, length, f), rtol=1e-4)
k_shared = k_network(kp, km, g, L, km / kt)
assert np.isclose(k_shared, kt, rtol=1e-6)

# Temperature profiles
x, T = solve_flux([kp, km], [g], L, [1, 0])
T = T * flux
theta = -flux * ell / kp * np.sinh(x / ell) / np.cosh(L / (2 * ell))
mean = -flux * x / kt
assert np.allclose(T[:, 0], mean + km / kt * theta, atol=1e-5)
assert np.allclose(T[:, 1], mean - kp / kt * theta, atol=1e-5)

# Inner phonon thermometers, and thermometers that read magnons
d = L / 2
i, j = 500, 1500
k_inner = kt / (1 + km / kp * 2 * ell / d
                * np.sinh(d / (2 * ell)) / np.cosh(L / (2 * ell)))
assert np.isclose(flux * d / (T[i, 0] - T[j, 0]), k_inner, rtol=1e-4)
k_magnon_reading = kt / (1 - 2 * ell / L * np.tanh(L / (2 * ell)))
assert np.isclose(flux * L / (T[0, 1] - T[-1, 1]), k_magnon_reading, rtol=1e-4)

# Short and long slabs
short = 0.2 * ell
coefficient = (k_network(kp, km, g, short) / kp - 1) / (km / kt * (short / ell)**2)
assert np.isclose(coefficient, 1 / 12, rtol=0.02)   # next order is below 1 %
R_end = km * ell / (kp * kt)
long = 20 * ell
assert np.isclose(long / k_network(kp, km, g, long) - long / kt, 2 * R_end, rtol=1e-3)
L90 = brentq(lambda s: k_formula(kp, km, g, s) - 0.9 * kt, ell, 1e5 * ell)
assert np.isclose(L90, 18 * ell * km / kp, rtol=1e-6)
assert np.isclose(k_network(kp, km, g, L90, n=8000), 0.9 * kt, rtol=1e-3)

# Length sweep and the effect of the exchange rate
lengths = np.array([20, 50, 100, 200, 500, 1000, 10000]) * 1e-9
sweep = np.array([k_network(kp, km, g, s, n=4000) for s in lengths])
assert np.allclose(sweep, [k_formula(kp, km, g, s) for s in lengths], rtol=1e-3)
assert np.all(np.diff(sweep) > 0) and kp < sweep[0] and sweep[-1] < kt
factors = [0.1, 1.0, 10.0]
by_exchange = [k_network(kp, km, g * s, L) for s in factors]
assert np.all(np.diff(by_exchange) > 0)

# Magnon band from gap to top: threefold states, at most one magnon per wave
# number (an approximate occupation; others shift the mean free path and times)
gap, top = 0.035 * sc.e, 0.200 * sc.e
rung = 0.39e-9
ladders_per_area = 2.7e18
kT = sc.k * temperature


def heat_weight(y):
    return 3 * y**2 * np.exp(y) / (np.exp(y) + 3)**2


def magnon_groups(count):
    """Heat capacity and speed of groups spaced evenly in wave number."""
    phase = (np.arange(count) + 0.5) * np.pi / count
    energy = np.sqrt(gap**2 + (top**2 - gap**2) * np.cos(phase / 2)**2)
    speed = rung / sc.hbar * (top**2 - gap**2) * np.sin(phase) / (4 * energy)
    capacity = ladders_per_area * sc.k * heat_weight(energy / kT) / (count * rung)
    return capacity, speed


integral = quad(heat_weight, gap / kT, top / kT)[0]
mfp_magnon = km * np.pi * sc.hbar / (ladders_per_area * sc.k * kT * integral)
C_groups, v_groups = magnon_groups(4000)
assert np.isclose((C_groups * v_groups).sum() * mfp_magnon, km, rtol=1e-4)
Cm = C_groups.sum()
v_mean = km / (Cm * mfp_magnon)

# Decay of a uniform temperature difference
Cp, v_sound = 3e6, 4000.0
mfp_phonon = 3 * kp / (Cp * v_sound)
tau = 1 / (g * (1 / Cp + 1 / Cm))
span = 1e-11
decay = expm(span * g * np.array([[-1 / Cp, 1 / Cp], [1 / Cm, -1 / Cm]])) @ [1, 0]
tau_numeric = -span / np.log(decay[0] - decay[1])
assert np.isclose(tau_numeric, tau, rtol=1e-8)
assert np.isclose(np.sqrt(tau_numeric * kp * km * (Cp + Cm) / (kt * Cp * Cm)),
                  ell, rtol=1e-8)

# Right- and left-moving magnons with finite mean free path, reflecting ends
# State: T_right, T_left, Tp, (phonon flux)*ell/kp
exchange = g * mfp_magnon / km
back = 1 / (2 * mfp_magnon)
stream = np.array([
    [-back - exchange / 2, back - exchange / 2, exchange, 0],
    [-back + exchange / 2, back + exchange / 2, -exchange, 0],
    [0, 0, 0, -1 / ell],
    [g * ell / (2 * kp), g * ell / (2 * kp), -g * ell / kp, 0]])
carry = expm(stream * L)
from_magnons = carry @ [1, 1, 0, 0]
from_flux = carry @ [0, 0, 0, ell / kp]
start = -(from_flux[0] - from_flux[1]) / (from_magnons[0] - from_magnons[1])
end = start * from_magnons + from_flux
k_stream = -L / end[2]
assert np.isclose(end[3], ell / kp, rtol=1e-6)
assert np.isclose(k_stream, k_app, rtol=1e-6)


# Magnon groups without a common temperature
def k_separate(count, n=400):
    C, v = magnon_groups(count)
    k = np.concatenate(([kp], km * C * v / (C * v).sum()))
    share = np.zeros(count + 1)
    share[0] = 1
    T = solve_flux(k, g * C / C.sum(), L, share, n)[1]
    return L / (T[0, 0] - T[-1, 0])


k_groups = k_separate(16)
assert np.isclose(k_groups, k_separate(8), rtol=0.02)
assert k_groups < k_network(kp, km, g, L, n=400)

# Contacts: phonon conductance, and a trial direct magnon leak
Gp, Gm = 1e8, 1e7
assert np.isclose(k_with_contacts(kp, km, g, L, Gp, 0)[0], k_app, rtol=1e-4)
k_leak, leak_share = k_with_contacts(kp, km, g, L, Gp, Gm)
assert k_leak > k_app
k_two_terminal = L / (L / k_app + 2 / Gp)

# Coefficients varying no faster than T**4 or T**-4: bound by monotonicity
power = 4
bound = (1 - drop / (2 * temperature))**(-power) - 1

print(f"phonon conductivity kp = {kp:.1f} W/(m K)")
print(f"magnon conductivity km = {km:.1f} W/(m K)")
print(f"total conductivity kt = {kt:.1f} W/(m K)")
print(f"exchange coefficient g = {g:.1e} W/(m^3 K)")
print(f"slab length L = {L*1e9:.0f} nm")
print(f"temperature = {temperature:.0f} K, phonon drop = {drop:.1f} K")
print(f"relaxation length ell = {ell*1e9:.2f} nm")
print(f"L/(2 ell) = {L/(2*ell):.4f}, tanh = {np.tanh(L/(2*ell)):.4f}")
print(f"k_app, formula = {k_app:.4f} W/(m K)")
print(f"k_app, network = {k_network(kp, km, g, L):.4f} W/(m K)")
print(f"k_app/kt = {k_app/kt:.4f}")
print(f"heat flux = {flux:.3e} W/m^2")
print(f"hot end: Tp = {T[0,0]:+.4f} K, Tm = {T[0,1]:+.4f} K from middle")
print(f"k_app, heat shared as km:kp at ends = {k_shared:.3f} W/(m K)")
print(f"phonon probes {d*1e9:.0f} nm apart: k = {k_inner:.3f} W/(m K)")
print(f"magnon thermometers: k = {k_magnon_reading:.2f} W/(m K)")
print(f"short-slab coefficient = {coefficient:.5f} (1/12 = {1/12:.5f})")
print(f"extra resistance per end R = {R_end:.3e} m^2 K/W")
print(f"length for 90 % of kt = {L90*1e9:.0f} nm = {L90/ell:.1f} ell")
for s, value in zip(lengths, sweep):
    print(f"  L = {s*1e9:.0f} nm: k_app = {value:.3f} W/(m K)")
for s, value in zip(factors, by_exchange):
    print(f"  g times {s:.1f}: k_app = {value:.3f} W/(m K)")
print(f"magnon gap = {gap/sc.e*1e3:.0f} meV, top = {top/sc.e*1e3:.0f} meV")
print(f"rung spacing = {rung*1e9:.2f} nm")
print(f"ladders per area = {ladders_per_area*1e-18:.1f} nm^-2")
print(f"band integral = {integral:.4f} (no unit)")
print(f"magnon mean free path = {mfp_magnon*1e9:.1f} nm")
print(f"magnon heat capacity Cm = {Cm:.3e} J/(m^3 K)")
print(f"mean magnon speed = {v_mean:.3e} m/s")
print(f"magnon collision time = {mfp_magnon/v_mean*1e12:.3f} ps")
print(f"exchange relaxation time tau = {tau*1e12:.1f} ps")
print(f"phonon heat capacity Cp = {Cp:.1e} J/(m^3 K)")
print(f"sound speed = {v_sound:.0f} m/s")
print(f"phonon mean free path, grey = {mfp_phonon*1e9:.2f} nm")
print(f"k_app, two-stream magnons = {k_stream:.4f} W/(m K)")
print(f"k_app, 16 separate magnon groups = {k_groups:.3f} W/(m K)")
print(f"phonon contact conductance = {Gp:.1e} W/(m^2 K)")
print(f"k with both contacts included = {k_two_terminal:.3f} W/(m K)")
print(f"trial magnon contact conductance = {Gm:.1e} W/(m^2 K)")
print(f"k_app with magnon leak = {k_leak:.3f} W/(m K)")
print(f"share of heat entering magnons = {leak_share*100:.1f} %")
print(f"bound, coefficients up to T^(+-{power}): {bound*100:.2f} %")
print("PASS")
```

Running it gives:

```
phonon conductivity kp = 2.0 W/(m K)
magnon conductivity km = 40.0 W/(m K)
total conductivity kt = 42.0 W/(m K)
exchange coefficient g = 1.0e+15 W/(m^3 K)
slab length L = 200 nm
temperature = 300 K, phonon drop = 1.0 K
relaxation length ell = 43.64 nm
L/(2 ell) = 2.2913, tanh = 0.9798
k_app, formula = 4.3970 W/(m K)
k_app, network = 4.3970 W/(m K)
k_app/kt = 0.1047
heat flux = 2.199e+07 W/m^2
hot end: Tp = +0.5000 K, Tm = +0.0300 K from middle
k_app, heat shared as km:kp at ends = 42.000 W/(m K)
phonon probes 100 nm apart: k = 7.071 W/(m K)
magnon thermometers: k = 73.38 W/(m K)
short-slab coefficient = 0.08326 (1/12 = 0.08333)
extra resistance per end R = 2.078e-08 m^2 K/W
length for 90 % of kt = 15712 nm = 360.0 ell
  L = 20 nm: k_app = 2.033 W/(m K)
  L = 50 nm: k_app = 2.203 W/(m K)
  L = 100 nm: k_app = 2.754 W/(m K)
  L = 200 nm: k_app = 4.397 W/(m K)
  L = 500 nm: k_app = 9.351 W/(m K)
  L = 1000 nm: k_app = 15.296 W/(m K)
  L = 10000 nm: k_app = 35.760 W/(m K)
  g times 0.1: k_app = 2.320 W/(m K)
  g times 1.0: k_app = 4.397 W/(m K)
  g times 10.0: k_app = 11.169 W/(m K)
magnon gap = 35 meV, top = 200 meV
rung spacing = 0.39 nm
ladders per area = 2.7 nm^-2
band integral = 3.5745 (no unit)
magnon mean free path = 24.0 nm
magnon heat capacity Cm = 4.158e+04 J/(m^3 K)
mean magnon speed = 4.007e+04 m/s
magnon collision time = 0.599 ps
exchange relaxation time tau = 41.0 ps
phonon heat capacity Cp = 3.0e+06 J/(m^3 K)
sound speed = 4000 m/s
phonon mean free path, grey = 0.50 nm
k_app, two-stream magnons = 4.3970 W/(m K)
k_app, 16 separate magnon groups = 4.367 W/(m K)
phonon contact conductance = 1.0e+08 W/(m^2 K)
k with both contacts included = 3.054 W/(m K)
trial magnon contact conductance = 1.0e+07 W/(m^2 K)
k_app with magnon leak = 5.657 W/(m K)
share of heat entering magnons = 23.7 %
bound, coefficients up to T^(+-4): 0.67 %
PASS
```
